# Diffusion-Limited Silicidation of a Cylinder and a Slab: a numerical check

```python
"""
Result under test: diffusion-limited inward silicidation of a cylinder of
radius R takes R^2/(4K); a two-sided slab of half-thickness R takes R^2/(2K).
K = D*Delta/N, where D is the metal diffusivity in the silicide, Delta the
concentration drop across it and N the metal taken up per silicon volume.
eps = Delta/N must be small. For finite eps each time exceeds its
quasi-steady value by a factor between 1 and 1+eps.
v = silicide volume per silicon volume; s = reaction-limited front speed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def simulate_full_diffusion(radial, eps, cells=32):
    """Conserve metal on a fixed grid, with R = D = N = 1.

    A cell must take up one unit of metal before its excess u can rise.
    Returns the times at which half depth and the centre are converted.
    """
    dx = 1.0 / cells
    faces = np.linspace(0.0, 1.0, cells + 1)
    centres = 0.5 * (faces[1:] + faces[:-1])
    if radial:
        conduct = faces / dx
        conduct[-1] = (1.0 - dx / 4) / (dx / 2)
        volume = centres * dx
    else:
        conduct = np.full(cells + 1, 1.0 / dx)
        conduct[-1] = 2.0 / dx
        volume = np.full(cells, dx)
    dt = 0.3 * dx**2
    gain = dt / volume
    metal = np.zeros(cells)
    padded = np.zeros(cells + 1)
    padded[-1] = eps
    inflow = np.zeros(cells + 1)
    inner_conduct = conduct[1:]
    half_time = None
    steps = 0
    while metal[0] < 1.0:
        np.maximum(metal - 1.0, 0.0, out=padded[:-1])
        inflow[1:] = inner_conduct * (padded[1:] - padded[:-1])
        metal += gain * (inflow[1:] - inflow[:-1])
        steps += 1
        if half_time is None and metal[cells // 2] >= 1.0:
            half_time = steps * dt
        assert steps < 1000000
    return half_time, steps * dt


def steady_profile_time(radial, R, K, v=1.0, s=np.inf):
    """Solve the steady profile at each core size; integrate 1/front speed."""
    def inverse_speed(a):
        if radial:
            outer = np.sqrt(a**2 + v * (R**2 - a**2))
            h_outer, h_core, slope = np.log(outer), np.log(a), 1.0 / a
        else:
            outer = a + v * (R - a)
            h_outer, h_core, slope = outer, a, 1.0
        matrix = np.array([[h_outer, 1.0], [h_core - K * slope / s, 1.0]])
        amplitude = np.linalg.solve(matrix, np.array([1.0, 0.0]))[0]
        return 1.0 / (K * amplitude * slope)
    return quad(inverse_speed, 0.0, R, epsabs=1e-7, epsrel=1e-8, limit=200)[0]


def two_phase_time(radial):
    """Co2Si outside CoSi, equal permeabilities, R = 1, no volume change.

    Core radius a is the independent variable; b separates the two phases.
    CoSi stores one unit of Co per silicon volume and Co2Si stores two.
    """
    def measure(r):
        return r if radial else 1.0

    def resistance(inner, outer):
        return np.log(outer / inner) if radial else outer - inner

    def rhs(a, state):
        b = state[0]
        r_inner = resistance(a, b)
        r_outer = resistance(b, 1.0)
        return [measure(a) / measure(b) * (r_inner / r_outer - 1.0),
                -measure(a) * r_inner]

    thin = 1e-4
    layer_ratio = np.sqrt(2.0) - 1.0   # thin-layer similarity start
    result = solve_ivp(rhs, (1.0 - thin, 1e-6),
                       [1.0 - layer_ratio * thin, 0.0],
                       method="LSODA", rtol=1e-8, atol=1e-11)
    assert result.success
    b, time = result.y[:, -1]

    def weight(r):
        return measure(r) * resistance(r, 1.0)
    stored = quad(weight, 0.0, 1.0)[0] + quad(weight, b, 1.0)[0]
    assert abs(time / (stored / 2.0) - 1.0) < 1e-4
    return time


# Full diffusion against the quasi-steady laws and their bounds.
# The 0.004 margin covers the 32-cell grid error.
grid_margin = 0.004
simulated = []
for eps in (0.1, 0.03, 0.01):
    cyl_half, cyl_end = simulate_full_diffusion(True, eps)
    slab_half, slab_end = simulate_full_diffusion(False, eps)
    a = 0.5
    laws = ((cyl_end, 1 / 4), (slab_end, 1 / 2),
            (cyl_half, (1 - a**2 - 2 * a**2 * np.log(1 / a)) / 4),
            (slab_half, (1 - a)**2 / 2))
    for measured, law in laws:
        factor = measured * eps / law
        assert 1 - grid_margin < factor < 1 + eps + grid_margin, factor
    lam = brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z*z) * erf(z) - eps,
                 1e-6, 2.0)
    assert abs(slab_end * 4 * lam**2 - 1) < grid_margin
    simulated.append((eps, cyl_end * eps * 4, slab_end * eps * 2,
                      cyl_end / slab_end))
assert abs(simulated[-1][3] - 0.5) < 0.006

# Rough inputs for a Co-coated silicon wire and slab.
R = 50.0                 # nm
K = 1.0                  # nm^2/s
temperature = 723.0      # K
eps_example = 0.01
s = 0.5                  # nm/s
activation = 1.8         # eV
driving = 0.6            # eV per Co atom
stress = 1e9             # Pa
surface_energy = 1.0     # J/m^2
small_core = 5.0         # nm
si_cell = const.physical_constants["lattice parameter of silicon"][0] * 1e9
si_volume = si_cell**3 / 8
co2si_volume = 0.492 * 0.374 * 0.711 / 4
co_volume = np.sqrt(3) / 4 * 0.251**2 * 0.407
v = co2si_volume / si_volume

t_cyl = R**2 / (4 * K)
t_slab = R**2 / (2 * K)
assert abs(steady_profile_time(True, R, K) / t_cyl - 1) < 1e-5
assert abs(steady_profile_time(False, R, K) / t_slab - 1) < 1e-5
a = R / 2
t_cyl_half = (R**2 - a**2 - 2 * a**2 * np.log(R / a)) / (4 * K)
t_slab_half = (R - a)**2 / (2 * K)

# Volume change and interface resistance, from the steady profiles.
cyl_v = steady_profile_time(True, R, K, v=v)
slab_v = steady_profile_time(False, R, K, v=v)
assert abs(cyl_v / (t_cyl * v * np.log(v) / (v - 1)) - 1) < 1e-5
assert abs(slab_v / (t_slab * v) - 1) < 1e-5
assert abs(cyl_v / slab_v - np.log(v) / (2 * (v - 1))) < 1e-5
cyl_s = steady_profile_time(True, R, K, s=s)
slab_s = steady_profile_time(False, R, K, s=s)
assert abs(cyl_s / (t_cyl + R / s) - 1) < 1e-5
assert abs(slab_s / (t_slab + R / s) - 1) < 1e-5
slow = 1e-5
slow_ratio = (steady_profile_time(True, R, K, s=slow)
              / steady_profile_time(False, R, K, s=slow))
assert abs(slow_ratio - 1) < 1e-3
cyl_both = steady_profile_time(True, R, K, v=v, s=s)
slab_both = steady_profile_time(False, R, K, v=v, s=s)

cyl_two = two_phase_time(True)
slab_two = two_phase_time(False)

co_per_si = 2 * co_volume / si_volume
co_shell = R * (np.sqrt(1 + co_per_si) - 1)
co_film = R * co_per_si
stress_work = stress * (v - 1) * si_volume * 1e-27 / 2 / const.e
capillary = (surface_energy / (small_core * 1e-9)
             * si_volume * 1e-27 / 2 / const.e)
k_ev = const.k / const.e
rate_change = np.exp(activation / k_ev
                     * (1 / temperature - 1 / (temperature + 5))) - 1

print("INPUTS (rough or chosen)")
print(f"radius = slab half-thickness: {R:.1f} nm")
print(f"growth parameter K: {K:.2f} nm^2/s = {K*1e-14:.1e} cm^2/s")
print(f"temperature: {temperature:.0f} K")
print(f"eps: {eps_example:.3f}; implied D: {K/eps_example:.0f} nm^2/s")
print("IDEAL MODEL")
print(f"cylinder finish: {t_cyl:.1f} s = {t_cyl/60:.2f} min")
print(f"slab finish: {t_slab:.1f} s = {t_slab/60:.2f} min")
print(f"finish-time ratio: {t_cyl/t_slab:.4f}")
print(f"cylinder, front at R/2: {t_cyl_half:.1f} s")
print(f"slab, front at half depth: {t_slab_half:.1f} s")
print("FULL DIFFUSION: eps, cyl/ideal, slab/ideal, cyl/slab")
for row in simulated:
    print(f"{row[0]:.2f}  {row[1]:.4f}  {row[2]:.4f}  {row[3]:.4f}")
print(f"ratio bounds at example eps: {0.5/(1+eps_example):.4f}"
      f" to {0.5*(1+eps_example):.4f}")
print("VOLUME CHANGE")
print(f"volume per Si in silicon: {si_volume:.5f} nm^3")
print(f"volume per Si in Co2Si: {co2si_volume:.5f} nm^3")
print(f"volume ratio v: {v:.3f}")
print(f"cylinder: {cyl_v:.1f} s; slab: {slab_v:.1f} s")
print(f"ratio with volume change: {cyl_v/slab_v:.4f}")
print("INTERFACE RESISTANCE")
print(f"reaction-limited speed s: {s:.2f} nm/s; K/s: {K/s:.1f} nm")
print(f"added time R/s: {R/s:.1f} s")
print(f"cylinder: {cyl_s:.1f} s; slab: {slab_s:.1f} s")
print(f"ratio with interface resistance: {cyl_s/slab_s:.4f}")
print(f"ratio at s = {slow:.0e} nm/s: {slow_ratio:.4f}")
print(f"both effects, cylinder: {cyl_both:.1f} s; slab: {slab_both:.1f} s")
print(f"ratio with both effects: {cyl_both/slab_both:.4f}")
print("TWO PHASES, EQUAL PERMEABILITIES")
print(f"finish-time ratio: {cyl_two/slab_two:.4f}")
print("COBALT SUPPLY")
print(f"volume per atom in hcp Co: {co_volume:.5f} nm^3")
print(f"Co volume per Si volume: {co_per_si:.3f}")
print(f"minimum Co shell: {co_shell:.1f} nm; film per face: {co_film:.1f} nm")
print("OTHER NEGLECTED EFFECTS")
print(f"assumed driving energy: {driving:.2f} eV per Co")
print(f"expansion work (consumed Co not counted) at {stress/1e9:.1f} GPa: {stress_work:.4f} eV per Co,"
      f" {100*stress_work/driving:.1f} % of driving energy")
print(f"interface energy: {surface_energy:.1f} J/m^2;"
      f" core radius: {small_core:.1f} nm")
print(f"capillary energy: {capillary:.4f} eV per Co,"
      f" {100*capillary/driving:.1f} % of driving energy")
print(f"activation energy: {activation:.1f} eV;"
      f" K change for +5 K: {100*rate_change:.1f} %")
print("tests ok")
```

Running it gives:

```
INPUTS (rough or chosen)
radius = slab half-thickness: 50.0 nm
growth parameter K: 1.00 nm^2/s = 1.0e-14 cm^2/s
temperature: 723 K
eps: 0.010; implied D: 100 nm^2/s
IDEAL MODEL
cylinder finish: 625.0 s = 10.42 min
slab finish: 1250.0 s = 20.83 min
finish-time ratio: 0.5000
cylinder, front at R/2: 252.1 s
slab, front at half depth: 312.5 s
FULL DIFFUSION: eps, cyl/ideal, slab/ideal, cyl/slab
0.10  1.0670  1.0322  0.5168
0.03  1.0217  1.0097  0.5060
0.01  1.0077  1.0032  0.5022
ratio bounds at example eps: 0.4950 to 0.5050
VOLUME CHANGE
volume per Si in silicon: 0.02002 nm^3
volume per Si in Co2Si: 0.03271 nm^3
volume ratio v: 1.633
cylinder: 790.8 s; slab: 2041.7 s
ratio with volume change: 0.3873
INTERFACE RESISTANCE
reaction-limited speed s: 0.50 nm/s; K/s: 2.0 nm
added time R/s: 100.0 s
cylinder: 725.0 s; slab: 1350.0 s
ratio with interface resistance: 0.5370
ratio at s = 1e-05 nm/s: 0.9999
both effects, cylinder: 890.8 s; slab: 2141.7 s
ratio with both effects: 0.4159
TWO PHASES, EQUAL PERMEABILITIES
finish-time ratio: 0.5646
COBALT SUPPLY
volume per atom in hcp Co: 0.01110 nm^3
Co volume per Si volume: 1.109
minimum Co shell: 22.6 nm; film per face: 55.4 nm
OTHER NEGLECTED EFFECTS
assumed driving energy: 0.60 eV per Co
expansion work (consumed Co not counted) at 1.0 GPa: 0.0396 eV per Co, 6.6 % of driving energy
interface energy: 1.0 J/m^2; core radius: 5.0 nm
capillary energy: 0.0125 eV per Co, 2.1 % of driving energy
activation energy: 1.8 eV; K change for +5 K: 21.9 %
tests ok
```
